# Effectiveness of a porous slab with gas films on both faces

A flat porous plate is infiltrated by a gas that deposits solid on its pore walls. The plate has thickness $2L$ and is wide enough for uptake through its edges to be ignored. Both faces see the same bulk gas, of precursor concentration $c_b$, through equal stagnant gas films.

The coordinate $z$ runs from the mid-plane, $z=0$, to the right-hand face, $z=L$. The precursor concentration in the pore gas is $c(z)$, and $c_s=c(L)$. Three constants describe the transport and the reaction:

- $k$ is the first-order rate constant per unit total volume, so that $kc$ is the amount consumed per total volume and time.
- $D$ is the effective diffusivity per unit total cross-section, so that the flux towards positive $z$ is $J=-D\,dc/dz$.
- $k_g$ is the film coefficient: the flux from the bulk gas to a face is $k_g(c_b-c_s)$.

The plate is isothermal, its pores are uniform, the precursor is dilute, and the state is steady. Reaction in the gas, inhibition by products and deposition on the outer faces are left out. Part (g) estimates what several of these assumptions cost.

Two dimensionless groups are used, both built with the half-thickness $L$:

$$\phi^2=\frac{kL^2}{D},\qquad \mathrm{Bi}=\frac{k_gL}{D}.$$

The first is the square of the Thiele modulus, the second the Biot number for mass transfer. Two effectiveness factors compare the actual mean rate with a reference rate. For $\eta$ the reference is the rate $kc_s$ at the surface concentration; for $\eta_0$ it is the rate $kc_b$ at the bulk concentration.

## (a) The boundary-value problem

**Derive the equation for $c(z)$ and its boundary conditions, and write them in dimensionless form.**

**Solution.** Take a layer between $z$ and $z+dz$, of unit cross-section. In the steady state, what flows in minus what flows out equals what is consumed:

$$J(z)-J(z+dz)=kc\,dz\quad\Rightarrow\quad-\frac{dJ}{dz}=kc .$$

Inserting $J=-D\,dc/dz$ with constant $D$ gives

$$D\frac{d^2c}{dz^2}=kc .$$

The plate and its surroundings are unchanged by the reflection $z\to-z$, so the reflected profile is also a solution. The solution is unique. To see this, let $w$ be the difference of two solutions. It obeys $Dw''=kw$, with $Dw'=-k_gw$ at $z=L$ and $Dw'=k_gw$ at $z=-L$. Multiplying the equation by $w$ and integrating by parts gives

$$-k_g\left[w(L)^2+w(-L)^2\right]-D\int_{-L}^{L}w'^2dz=k\int_{-L}^{L}w^2dz .$$

The left side cannot be positive and the right side cannot be negative, so $w=0$. The profile is therefore even, and $c'(0)=0$.

At the right-hand face the inward flux is $-J(L)=Dc'(L)$. Nothing accumulates there, so it equals the flux through the film:

$$D\,c'(L)=k_g(c_b-c_s).$$

Now set $x=z/L$ and $u=c/c_b$. The equation is multiplied by $L^2/(Dc_b)$ and the face condition by $L/(Dc_b)$:

$$u''=\phi^2u,\qquad u'(0)=0,\qquad u'(1)=\mathrm{Bi}\,[1-u(1)],$$

where primes now denote derivatives with respect to $x$.

## (b) The plate without its film

**Treat the surface value $u_s=u(1)$ as given. Find the profile and $\eta$.**

**Solution.** The general solution is $u=A\cosh\phi x+B\sinh\phi x$. Its slope at $x=0$ is $B\phi$, so $B=0$. The surface value fixes $A=u_s/\cosh\phi$, and

$$u(x)=u_s\frac{\cosh\phi x}{\cosh\phi}.$$

The mean rate over the half-plate, divided by the rate at the surface concentration, is

$$\eta=\int_0^1\frac{u}{u_s}\,dx=\frac{1}{\cosh\phi}\,\frac{\sinh\phi}{\phi}=\frac{\tanh\phi}{\phi}.$$

The surface concentration has cancelled. This rests on the linearity of the rate law: doubling $c_s$ doubles the concentration everywhere and doubles the rate everywhere.

## (c) Adding the film

**Find the surface concentration and express $\eta_0$ through $\eta$, $\phi$ and $\mathrm{Bi}$.**

**Solution.** Let $N$ be the uptake per unit area of one face. It is the total consumption in one half of the plate, which by the definition of $\eta$ is

$$N=\int_0^Lkc\,dz=\eta kLc_s .$$

The same amount crosses the film, so

$$\eta kLc_s=k_g(c_b-c_s)\quad\Rightarrow\quad\frac{c_s}{c_b}=\frac{1}{1+\eta kL/k_g}.$$

The ratio in the denominator follows from the two groups:

$$\frac{\phi^2}{\mathrm{Bi}}=\frac{kL^2/D}{k_gL/D}=\frac{kL}{k_g}.$$

The overall factor is the same uptake divided by $kLc_b$:

$$\eta_0=\frac{N}{kLc_b}=\eta\,\frac{c_s}{c_b}=\frac{\eta}{1+\eta\,\phi^2/\mathrm{Bi}}.$$

Taking the reciprocal gives

$$\boxed{\frac1{\eta_0}=\frac1\eta+\frac{\phi^2}{\mathrm{Bi}}}$$

The physical content is clearer after division by $kL$:

$$\frac{c_b}{N}=\frac{1}{\eta kL}+\frac1{k_g}.$$

These are two resistances in series. The first belongs to the plate and contains both pore diffusion and reaction. The second belongs to the film. The diffusivity $D$ cancels from $\phi^2/\mathrm{Bi}$, as it must, because the film resistance does not depend on what happens in the pores.

**Confirm the result by solving the problem of part (a) directly.**

**Solution.** With $u=A\cosh\phi x$, the film condition reads

$$A\phi\sinh\phi=\mathrm{Bi}\,(1-A\cosh\phi)\quad\Rightarrow\quad A=\frac{1}{\cosh\phi+(\phi/\mathrm{Bi})\sinh\phi}.$$

The overall factor is the mean of $u$, namely $\eta_0=A\sinh\phi/\phi$. Hence

$$\frac1{\eta_0}=\frac{\phi}{\sinh\phi}\left(\cosh\phi+\frac{\phi}{\mathrm{Bi}}\sinh\phi\right)=\frac{\phi}{\tanh\phi}+\frac{\phi^2}{\mathrm{Bi}},$$

in agreement with the series argument.

The formula was also tested against a finite-volume solution of the whole plate, with a film on each face and no symmetry imposed. For the nine combinations of $\phi=0.3,\,1,\,4$ with $\mathrm{Bi}=0.5,\,5,\,100$, the largest difference in $\eta_0$, relative to the formula, was $4.8\times10^{-7}$.

## (d) Limits and uniformity

**Find $1/\eta_0$ for slow and for fast reaction. Does the film make the deposit more uniform?**

**Solution.** For small $\phi$ at fixed $\mathrm{Bi}$, expand

$$\frac{\phi}{\tanh\phi}=\frac{\cosh\phi}{\sinh\phi/\phi}\approx\left(1+\frac{\phi^2}{2}\right)\left(1-\frac{\phi^2}{6}\right)\approx1+\frac{\phi^2}{3},$$

so that

$$\frac1{\eta_0}\approx1+\phi^2\left(\frac13+\frac1{\mathrm{Bi}}\right).$$

The leading 1 is the reaction itself. The bracket compares pore diffusion with the film, and in this limit they weigh equally at $\mathrm{Bi}=3$.

For large $\phi$, $\tanh\phi\to1$ and

$$\frac1{\eta_0}\approx\phi+\frac{\phi^2}{\mathrm{Bi}}.$$

The film now outweighs the plate when $\phi>\mathrm{Bi}$. If $k$ grows further with everything else fixed, $\eta_0\to\mathrm{Bi}/\phi^2=k_g/(kL)$, and the uptake $N=\eta_0kLc_b$ tends to $k_gc_b$. The film then sets the pace and the rate constant no longer matters. In the opposite case, $\mathrm{Bi}\to\infty$ at fixed $\phi$, the film term vanishes and $\eta_0\to\eta$.

For uniformity, the relevant quantity is the ratio of concentration at mid-plane and surface. From part (b),

$$\frac{c(0)}{c_s}=\frac1{\cosh\phi},$$

which does not contain $\mathrm{Bi}$. At fixed $k$, $D$ and $L$, the film lowers the whole profile by one common factor, $c_s/c_b$. A thinner film therefore speeds up infiltration without changing the relative uniformity of the deposit. To improve uniformity within this model, $\phi$ must be reduced.

## (e) Which length?

**What does the formula describe if the full thickness $2L$ is used in both groups? What happens if it is used in $\mathrm{Bi}$ alone?**

**Solution.** With the full thickness in both groups, $\phi$ becomes $2\phi$ and $\mathrm{Bi}$ becomes $2\,\mathrm{Bi}$. The film term becomes

$$\frac{(2\phi)^2}{2\,\mathrm{Bi}}=2\,\frac{\phi^2}{\mathrm{Bi}},$$

and the inner term changes to $2\phi/\tanh2\phi$. The factors of two do not cancel.

The resulting expression has a meaning of its own. If one face of the plate is sealed, for example by a holder, the condition of zero slope sits at that face, at a distance $2L$ from the open one. The problem is then the one of part (a) with $L$ replaced by $2L$. The general rule is that the length in both groups is the distance from the open face to the plane of zero flux. Two open faces with unequal films shift that plane away from the middle, and the formula with $L$ then no longer applies.

With the full thickness in $\mathrm{Bi}$ alone, the inner term is right but the film term is halved, so $\eta_0$ comes out too large.

## (f) Why first order matters

**Let the rate be $k_2c^2$ instead, and define $\phi^2=k_2c_bL^2/D$. Does a weak film still add $\phi^2/\mathrm{Bi}$?**

**Solution.** The film balance keeps its form. With $\eta_0=N/(k_2c_b^2L)$, the relation $N=k_g(c_b-c_s)$ becomes

$$u_s=1-\frac{\phi^2}{\mathrm{Bi}}\,\eta_0 .$$

What changes is how the uptake depends on $u_s$. Suppose that $N\propto u_s^m$, and let $\eta_b$ be the effectiveness without a film. Then $\eta_0=\eta_bu_s^m$, and to first order in $1/\mathrm{Bi}$

$$\frac1{\eta_0}=\frac{1}{\eta_b}u_s^{-m}\approx\frac1{\eta_b}\left(1+m\frac{\phi^2}{\mathrm{Bi}}\eta_b\right)=\frac1{\eta_b}+m\,\frac{\phi^2}{\mathrm{Bi}}.$$

For slow reaction the concentration is nearly uniform in the plate, the rate is $k_2c_s^2$, and $m=2$.

For fast reaction the interior is depleted. Multiplying $Dc''=k_2c^2$ by $c'$ and integrating from the depleted interior to the surface gives $\tfrac12D\,c'(L)^2=\tfrac13k_2c_s^3$. The flux then varies as $c_s^{3/2}$, and $m=3/2$.

In neither limit is $m=1$, so the simple addition is lost. A numerical solution with $\phi=1.470$ and $\mathrm{Bi}=7.195$ gives an added term of 0.469, whereas $\phi^2/\mathrm{Bi}=0.3005$. The ratio is 1.56.

## (g) Silicon carbide in a fibre preform

**A preform 10 mm thick is infiltrated with silicon carbide from methyltrichlorosilane (MTS) in hydrogen. Find the two effectiveness factors and the growth rates, and judge the neglected effects.**

The inputs are rough typical values:

- gas: 1300 K, 75 Torr in total, 7.5 Torr of MTS, molecular diffusivity 40 cm²/s, film thickness 10 mm;
- preform: cylindrical pores of diameter $d=20$ µm, porosity $\varepsilon=0.5$, tortuosity factor $\tau=3$;
- deposit: wall growth of 1 µm/h at the bulk concentration, density 3.21 g/cm³, molar mass 40.1 g/mol.

**Solution: rate constant.** The ideal-gas law gives $c_b=p/(RT)=0.0925$ mol/m³. Each MTS molecule deposits one SiC unit. The wall rate constant is thus the molar growth rate divided by $c_b$, which gives 0.0240 cm/s. The pore wall area per volume is

$$S=\frac{4\varepsilon}{d}=\frac{4\times0.5}{20\times10^{-4}\ \text{cm}}=1000\ \text{cm}^{-1},$$

and $k=0.0240\times1000=24.0$ s⁻¹.

**Transport.** The mean molecular speed $\sqrt{8RT/(\pi M)}$, with $M=149.5$ g/mol, is 429 m/s. The Knudsen diffusivity, one third of the product of $d$ and this speed, is 28.6 cm²/s. Adding the resistances to wall and molecular collisions gives a pore diffusivity

$$\left(\frac1{28.6}+\frac1{40}\right)^{-1}=16.7\ \text{cm}^2/\text{s},$$

and $D=(\varepsilon/\tau)\times16.7=2.78$ cm²/s. The film coefficient is the molecular diffusivity divided by the film thickness, $k_g=40$ cm/s.

**Effectiveness.** With $L=0.5$ cm,

$$\phi^2=\frac{24.0\times0.25}{2.78}=2.16,\qquad\mathrm{Bi}=\frac{40\times0.5}{2.78}=7.20 .$$

Hence $\phi=1.47$, $\eta=0.612$, and

$$\frac1{\eta_0}=1.634+0.3005=1.935,\qquad\eta_0=0.517 .$$

The film supplies 15.5 % of the total resistance. The surface concentration is $c_s/c_b=\eta_0/\eta=0.845$.

Wall growth follows the local concentration. It starts at 0.845 µm/h at the pore mouth and 0.369 µm/h at the mid-plane, a ratio of 0.437. If both rates simply continued, the mouths would close when the mid-plane pores had lost about 44 % of their radius. This is an optimistic estimate: the narrowing mouths hold back the supply to the interior, so the mid-plane pores fill less than that.

The length convention matters here. Full thickness in $\mathrm{Bi}$ alone would give 0.560, which is 8 % above the correct value. Full thickness in both groups gives 0.281, and the numerical solution for a plate with one sealed face gives the same value.

**Neglected effects.** Each is changed alone, with the other settings held fixed.

*Pore narrowing.* Let all pores shrink to half their diameter, with their number and tortuosity factor unchanged. The porosity falls to one quarter and $k$ to one half. Then $\phi=2.62$, $\mathrm{Bi}=45.6$ and $\eta_0=0.358$. The uptake, proportional to $k\eta_0$, drops to about 35 % of its initial value. The formula thus describes a moment of the process, not its whole course. The steady state is a good approximation throughout. In the fresh preform the diffusion time $\varepsilon L^2/D$ is 0.045 s, against 10 h to fill a pore at the bulk growth rate. As the pores narrow, the diffusion time grows, but the reaction itself damps any disturbance of the profile within a time of order $\varepsilon/k$ or less. This time is 0.021 s at the start and shrinks in proportion to the pore diameter, as does the remaining filling time.

*Inhibition by HCl.* Each MTS molecule releases three of HCl, which can slow the deposition. As a trial, the rate was divided by $1+c_{\mathrm{HCl}}/c_b$, with no HCl in the bulk gas and diffusivities taken to scale as the inverse square root of molar mass. This gives $\eta_0=0.410$, a fall of 21 %. The strength of inhibition is an assumption, so this number shows a sensitivity and is not a prediction.

*Outflow of products.* Three molecules leave for each one that enters, so at constant pressure there is a net outward flow against the MTS. If every gas pair is given the same diffusivity, 40 cm²/s, including it gives $\eta_0=0.495$, a fall of 4 %. That understates the effect. The outgoing HCl drags on the MTS through the MTS–HCl pair, and kinetic theory puts the diffusivity of this heavy pair near 8 cm²/s, about one fifth of the MTS–hydrogen value. A three-species Maxwell–Stefan treatment with such values gives $\eta_0\approx0.39$, a fall of about 25 %, and a mid-plane to surface ratio of about 0.34. At 10 % MTS the precursor is thus not truly dilute.

*Edges.* For a long plate 100 mm wide, with equal diffusivity in both directions and the same film at its edges, $\eta_0$ rises to 0.535, or by 4 %.

*Cooling.* The deposition is taken to absorb 200 kJ/mol, a rough value. The heat balance $\lambda T''=\Delta H\,kc=\Delta H\,Dc''$ gives a temperature difference $\Delta H\,D(c_s-c(0))/\lambda$ between surface and mid-plane. For a conductivity $\lambda=2$ W/(m K) this is 1.2 K. Black-body exchange with the surroundings leaves the face 2.3 K colder than they are. With an activation energy of 200 kJ/mol, $k$ at the mid-plane falls by about 5 %.

*Outer faces.* Their area is 0.2 % of the pore wall area.

**The real case.** Infiltration of fibre preforms with silicon carbide from MTS and hydrogen, at reduced pressure and temperatures of this order, is an established process. The chosen numbers give a markedly non-uniform deposit; where uniformity is wanted, a smaller $\phi$ is needed, for instance through a lower temperature, which reduces $k$. Diluting the precursor at fixed temperature and total pressure also slows the deposition, but for a first-order reaction in the dilute model it leaves $\phi$ unchanged. In the real mixture it also weakens the drag of the outgoing HCl, which brings the mid-plane to surface ratio back towards the model value of 0.437 but not beyond it. Woven preforms have narrow pores inside the fibre bundles and wider ones between them, which a single diameter cannot represent. MTS also decomposes in the hot gas into fragments that may react faster at the walls; this effect is not sized here.

The film thickness depends on the flow in the reactor and is a poorly known input. The film term is proportional to it. A film of 5 mm gives $1/\eta_0=1.634+0.150$ and $\eta_0=0.56$; one of 20 mm gives $1/\eta_0=1.634+0.601$ and $\eta_0=0.45$. Of the neglected effects and film thicknesses tried here, halving the pore diameter changes $\eta_0$ most; a milder narrowing changes it less. The values behind this example, apart from the three-species estimate, are listed in the numerical output below.

## Computed results

```
INPUTS (rough typical values)
temperature = 1300 K
total pressure = 75.0 Torr
MTS partial pressure = 7.5 Torr
half-thickness L = 5.0 mm
pore diameter = 20.0 um
porosity = 0.50, tortuosity factor = 3.0 (no unit)
molecular diffusivity = 40.0 cm2/s
gas film thickness = 10.0 mm
wall growth at bulk concentration = 1.00 um/h
molar masses MTS, HCl, SiC = 149.5, 36.5, 40.1 g/mol
SiC density = 3.21 g/cm3
MAIN CALCULATION
bulk MTS concentration = 0.09251 mol/m3
wall rate constant = 0.02404 cm/s
pore wall area per volume = 1000.0 1/cm
volume rate constant k = 24.037 1/s
mean molecular speed = 429.1 m/s
Knudsen diffusivity = 28.61 cm2/s
combined pore diffusivity = 16.68 cm2/s
effective diffusivity D = 2.7797 cm2/s
film coefficient kg = 40.00 cm/s
phi = 1.4703, phi^2 = 2.1618, Bi = 7.1950 (no unit)
eta = 0.6119, 1/eta = 1.6343 (no unit)
film term phi^2/Bi = 0.3005 (no unit)
eta0 formula = 0.51685, 1/eta0 = 1.9348 (no unit)
eta0 whole-slab numerical = 0.51685 (no unit)
inner resistance = 0.13599 s/cm
film resistance = 0.02500 s/cm
film share of total resistance = 15.53 %
uptake per face = 5.746 mmol/(m2 s)
surface/bulk concentration = 0.8447 (no unit)
growth at pore mouth = 0.8447 um/h
growth at mid-plane = 0.3688 um/h
mid-plane/surface ratio = 0.4366 (no unit)
LENGTH CONVENTION AND REACTION ORDER
full thickness in both groups: eta0 = 0.2811 (no unit)
one face sealed, numerical: eta0 = 0.2811 (no unit)
full thickness in Bi only: eta0 = 0.5604 (no unit)
second order: term added by film = 0.4690 (no unit)
largest relative error in formula scan = 4.8e-07 (no unit)
NEGLECTED EFFECTS
eta0 with outflow of products = 0.4952 (no unit)
eta0 with trial HCl inhibition = 0.4097 (no unit)
half pore diameter: phi = 2.6162, Bi = 45.560 (no unit)
half pore diameter: eta0 = 0.3578 (no unit)
eta0 with open edges, 100 mm width = 0.5353 (no unit)
heat inputs: 200 kJ/mol, 2.0 W/(m K), E = 200 kJ/mol
cooling inside plate = 1.22 K
cooling of face = 2.31 K
largest drop of k by cooling = 5.0 %
outer face/pore wall area = 0.20 %
diffusion time = 0.0450 s
pore filling time at bulk growth = 10.0 h
```
